# Mean potential of a solid of neutral spherical atoms, and the Ge reference at a germanide contact

I model a solid as a sum of frozen atoms, each neutral and spherical, and look for the mean electrostatic potential in its interior. Both sides of a contact can then be placed on one energy scale.

My conventions are SI units and $e>0$. The electron number density of an atom is $n(r)$, its nucleus is a point charge $Ze$, and $\varphi(r)$ is its electrostatic potential, zero at infinity. An electron has potential energy $-e\varphi$. I take $n$ to be continuous away from the nucleus and require the second moment

$$S=\int r^2 n(r)\,d^3r=4\pi\int_0^\infty r^4 n(r)\,dr$$

to be finite. Neutrality means $Z=4\pi\int_0^\infty r^2n\,dr$.

## Problem 1. The potential of one atom

**Find $\varphi(r)$ in terms of the electrons outside $r$, and fix its sign.**

**Solution.** A spherical shell of radius $s$ acts at $r>s$ like a point charge at the centre, and at $r<s$ it gives the constant potential of its surface. Summing the nucleus and the shells gives

$$\varphi(r)=\frac{e}{4\pi\varepsilon_0}\left[\frac{Z}{r}-\frac1r\int_0^r4\pi s^2n(s)\,ds-\int_r^\infty4\pi s\,n(s)\,ds\right].$$

By neutrality the first two terms combine into the number of electrons outside $r$, divided by $r$:

$$\varphi(r)=\frac{e}{\varepsilon_0}\int_r^\infty s^2n(s)\left(\frac1r-\frac1s\right)ds .$$

Since $s\ge r$ in the integral, $\varphi\ge0$. Away from the nucleus, Poisson's equation reads $\nabla^2\varphi=en/\varepsilon_0\ge0$. I need both signs in Problem 3.

As a worked case I take $N$ electrons with $n=\dfrac{N}{8\pi b^3}e^{-r/b}$ around a nuclear charge $Ne$. The integral gives

$$\varphi(r)=\frac{Ne}{4\pi\varepsilon_0}\,e^{-r/b}\left(\frac1r+\frac1{2b}\right).$$

## Problem 2. The volume integral of the potential

**Show that $\int\varphi\,d^3r$ depends on the atom through $S$ alone.**

**Solution.** I insert the result of Problem 1 and exchange the order of integration, which Tonelli's theorem permits because the integrand is non-negative:

$$\int\varphi\,d^3r=\frac{4\pi e}{\varepsilon_0}\int_0^\infty ds\,s^2n(s)\int_0^s\left(r-\frac{r^2}{s}\right)dr .$$

The inner integral is $s^2/2-s^2/3=s^2/6$. Hence

$$\boxed{\int\varphi\,d^3r=\frac{e}{6\varepsilon_0}\,S}$$

For the exponential atom, $S=12Nb^2$, so the volume integral is $2Neb^2/\varepsilon_0$. Integrating the explicit potential of Problem 1 gives the same value.

At fixed electron number the result grows as the square of the atomic size. Spreading the electrons outward uncovers the nucleus over a larger volume, and the mean potential rises.

## Problem 3. What distant atoms contribute

**Identical atoms sit at mutual distances of at least $2\delta$, and all are at least $d>\delta$ away from a point $P$. Bound their total potential at $P$.**

**Solution.** Let $\mathbf x_i$ be the vector from atom $i$ to $P$, so that $|\mathbf x_i|\ge d$. Around each $\mathbf x_i$ I draw a ball of radius $\delta$. It does not contain the origin, where the nucleus sits, so $\nabla^2\varphi\ge0$ throughout the ball. The mean-value inequality then says that $\varphi(\mathbf x_i)$ is at most the average of $\varphi$ over the ball.

The balls do not overlap, because their centres are at least $2\delta$ apart, and they all lie outside the radius $d-\delta$. With $\varphi\ge0$ this gives

$$0\le\sum_i\varphi(\mathbf x_i)\le\frac{3}{4\pi\delta^3}\int_{r>d-\delta}\varphi\,d^3r .$$

The full integral is finite by Problem 2, so the right-hand side tends to zero as $d$ grows. This holds even for a half-space filled with atoms. For the exponential atom the tail integral is

$$\int_{r>D}\varphi\,d^3r=\frac{Ne}{\varepsilon_0}\,e^{-D/b}\left(\frac{D^2}{2}+2bD+2b^2\right).$$

For a solid with several kinds of atom I apply the bound to each kind and add.

## Problem 4. The mean potential of a crystal

**A crystal has cell volume $\Omega$ and atoms $j$ with moments $S_j$ in the cell. Find the mean potential of a deep interior cell relative to vacuum.**

**Solution.** I start with the lattice continued through all space. The mean over one cell $C$ is

$$V_0=\frac1\Omega\sum_j\sum_{\mathbf R}\int_C\varphi_j(\mathbf r-\mathbf R-\boldsymbol\tau_j)\,d^3r ,$$

with lattice vectors $\mathbf R$ and positions $\boldsymbol\tau_j$. For fixed $j$, shifting the integration variable turns the sum over $\mathbf R$ into a sum over translated copies of $C$. These copies tile space, so the sum is $\int\varphi_j\,d^3r$ over all space. Problem 2 then gives

$$\boxed{V_0=\frac{e}{6\varepsilon_0\Omega}\sum_{j\in\text{cell}}S_j=\frac{e}{6\varepsilon_0\Omega}\sum_{j\in\text{cell}}\int r^2n_j(r)\,d^3r}$$

Now I cut the crystal. The cut removes atoms on one side. If every removed atom is at least $d$ from the cell, Problem 3 bounds the change of the cell mean, and the bound vanishes as $d$ grows. Outside the crystal, at a distance $d$ from every remaining atom, the potential lies between zero and a bound of the same form. The zero of $V_0$ is therefore the vacuum level outside the cut.

The positions $\boldsymbol\tau_j$ have dropped out, and so has the plane of the cut. What remains is the cell volume and one number per atom.

## Problem 5. The same mean, plane by plane

**Build a diamond-type crystal of lattice parameter $a$ from atomic planes, and check that (001), (110) and (111) stacks have the same interior mean.**

**Solution.** Take a plane at $z=0$ with $\sigma$ atoms per area. Its laterally averaged potential is an integral over the in-plane distance $\rho$, with $r^2=\rho^2+z^2$ and $\rho\,d\rho=r\,dr$:

$$p(z)=2\pi\sigma\int_{|z|}^\infty r\,\varphi(r)\,dr .$$

Integrating over $z$ gives $\int p\,dz=\sigma\int\varphi\,d^3r=e\sigma S/(6\varepsilon_0)$. Let the laterally averaged stack repeat after a length $L$, with $\Sigma$ atoms per area in each repeat. Its mean is then

$$\frac{1}{L}\,\Sigma\,\frac{eS}{6\varepsilon_0}.$$

The orientation enters through $\Sigma/L$:

| Stack | $\Sigma$ | $L$ | $\Sigma/L$ |
|---|---|---|---|
| (001), single planes | $2/a^2$ | $a/4$ | $8/a^3$ |
| (110), single planes | $2\sqrt2/a^2$ | $a/(2\sqrt2)$ | $8/a^3$ |
| (111), double planes | $8/(\sqrt3\,a^2)$ | $a/\sqrt3$ | $8/a^3$ |

A densely packed repeat is a long one, and the quotient is the number of atoms per volume. This is the orientation independence of Problem 4, seen along the surface normal.

For the exponential atom the planar average is

$$p(z)=\frac{\sigma Ne}{4\varepsilon_0}\,(3b+|z|)\,e^{-|z|/b},$$

which I use for a numerical check in Problem 8.

## Problem 6. The step at an interface

**Crystal A fills one side of an interface and crystal B the other, both made of frozen neutral spherical atoms. Find the step of the mean potential.**

**Solution.** Deep in A, two things differ from an unbounded crystal A. The A atoms beyond the interface are missing, and B atoms are present there. By Problem 3 both contributions vanish with distance from the interface. The same holds in B, so

$$\Delta V=V_0^{A}-V_0^{B}=\frac{e}{6\varepsilon_0}\left[\frac{1}{\Omega_A}\sum_{j\in A}S_j-\frac{1}{\Omega_B}\sum_{j\in B}S_j\right].$$

The interface plane, its termination and the gap between the two crystals do not appear. At fixed cell volumes and fixed atomic densities, the reference line-up is independent of interface orientation.

For a contact I let A be the semiconductor and B the metal. I measure the conduction-band edge $\kappa_c$ of A and the Fermi energy $\kappa_F$ of B from the mean electron potential energy $-eV_0$ of each bulk. With flat bands and this superposed potential, the electron barrier is

$$\Phi_n=\kappa_c-\kappa_F-e\,\Delta V .$$

With $\kappa_c$ and $\kappa_F$ taken as bulk constants, $\Phi_n$ is also independent of orientation in this model. Charge that moves between the atoms when the interface forms lies outside the premise, and its dipole would be added to $\Delta V$.

## Problem 7. How strain brings the orientation back

**A cubic crystal is held at an equal in-plane strain $\epsilon_\parallel$, with no traction on the planes parallel to the interface. Find the first-order change of $V_0$ for (001) and (111) interfaces, with rigid atomic densities.**

**Solution.** The moments $S_j$ stay fixed and the cell volume becomes $\Omega(1+\operatorname{tr}\epsilon)$ to first order. Therefore

$$\frac{\delta V_0}{V_0}=-\operatorname{tr}\epsilon .$$

Displacements of atoms within the cell do not matter, because the positions dropped out in Problem 4. I need the trace for each orientation.

*(001).* Zero normal stress means $C_{11}\epsilon_\perp+2C_{12}\epsilon_\parallel=0$, so

$$\operatorname{tr}\epsilon=2\epsilon_\parallel+\epsilon_\perp=2\left(1-\frac{C_{12}}{C_{11}}\right)\epsilon_\parallel .$$

*(111).* With the normal $\mathbf n=(1,1,1)/\sqrt3$ and $\eta=\epsilon_\perp-\epsilon_\parallel$, the strain tensor is $\epsilon_{ij}=\epsilon_\parallel\delta_{ij}+\eta\,n_in_j$. In the cube axes its diagonal elements are $\epsilon_\parallel+\eta/3$ and its off-diagonal elements are $\eta/3$. The stresses are

$$\sigma_{11}=(C_{11}+2C_{12})\left(\epsilon_\parallel+\frac{\eta}{3}\right),\qquad \sigma_{12}=\frac{2C_{44}\,\eta}{3},$$

and the other elements follow by symmetry. The traction has three equal components and so points along $\mathbf n$. It vanishes when $\sigma_{11}+2\sigma_{12}=0$, which gives

$$\eta=-\frac{3(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}}\,\epsilon_\parallel,\qquad
\operatorname{tr}\epsilon=3\epsilon_\parallel+\eta=\frac{12\,C_{44}}{C_{11}+2C_{12}+4C_{44}}\,\epsilon_\parallel .$$

The two traces coincide for an elastically isotropic crystal, $2C_{44}=C_{11}-C_{12}$. Otherwise the same in-plane strain gives different cell volumes, and the reference shifts by different amounts. The orientation enters through $\Omega$, with the formula for $V_0$ unchanged.

## Problem 8. The Ge reference for a germanide contact

**Place a model of Ge against a model monogermanide, find the step of the mean potential, and compare (001) with (111) when the Ge is strained in the plane by 1 %.**

**Solution.** *The model Ge atom.* The nuclear charge number is 32. I assume a core of 28 electrons with decay length 0.01 nm and a valence group of 4 electrons with decay length 0.04 nm, both exponential. The potential is linear in the density, so I give each group its share of the nuclear charge and add:

$$S_{\rm Ge}=12\,(N_cb_c^2+N_vb_v^2).$$

This is 0.110 nm², of which the valence group supplies 69.6 %.

*The reference.* A diamond-type cubic cell holds 8 atoms. With an assumed lattice parameter of 0.57 nm,

$$V_0^{\rm Ge}=\frac{e}{6\varepsilon_0}\,\frac{8S_{\rm Ge}}{a^3}$$

is 14.4 V above vacuum. As a check I add the planar averages of Problem 5 for a (111) stack and average over one repeat by numerical integration, which gives 14.4 V.

How deep is deep? The nearest-neighbour distance is $\sqrt3\,a/4$, so $\delta=\sqrt3\,a/8$. For a cell at least 1 nm from every missing atom, Problem 3 limits the deviation from $V_0^{\rm Ge}$ to 1.3 × 10⁻⁶ V.

*The germanide.* I assume a cell of 0.11 nm³ with 4 metal and 4 Ge atoms. The Ge atoms keep $S_{\rm Ge}$, and each metal atom has an assumed moment $S_M$ of 0.09 nm². Then

$$V_0^{\rm germ}=\frac{e}{6\varepsilon_0}\,\frac{4(S_{\rm Ge}+S_M)}{\Omega_{\rm germ}}$$

is 22.0 V. The step is

$$\Delta V=V_0^{\rm Ge}-V_0^{\rm germ},$$

or −7.59 V. The mean electron potential energy is thus higher in the model Ge than in the model germanide, by 7.59 eV, for each interface orientation.

*Sensitivity.* To first order, a one-percent increase of the valence decay length moves $V_0^{\rm Ge}$ by 0.200 V. It moves the step by 0.0317 V, because Ge atoms stand on both sides and the coefficient of $S_{\rm Ge}$ in $\Delta V$ is the difference of the two Ge atom densities, $8/a^3-4/\Omega_{\rm germ}$. The shared element cancels part of the uncertainty in its own atomic density.

*Strained Ge.* For the elastic constants of Ge I use compiled values (Råsander 2015): $C_{11}$ = 129 GPa, $C_{12}$ = 48 GPa and $C_{44}$ = 67 GPa. The germanide keeps its cell volume, and the Ge has a tensile in-plane strain of 1 %. Problem 7 gives:

| Interface | $\operatorname{tr}\epsilon/\epsilon_\parallel$ | $\delta V_0^{\rm Ge}$ (V) | $\Delta V$ (V) |
|---|---|---|---|
| (001) | 1.26 | −0.181 | −7.78 |
| (111) | 1.63 | −0.235 | −7.83 |

The second column follows from the Ge elastic constants. The voltages also rest on the assumed atoms and cells and belong to the model.

Without strain the two rows would share one step. With strain they differ by 53.9 mV, and the (111) reference shifts further because the Ge cell expands more there. When I compare germanide contacts on different Ge faces within this model, I therefore keep one $V_0$ formula and give each face its own cell volume.